**Quadratic and linear convergence of orbital optimization for LiH in STO-3G**

Near a Hartree-Fock minimum, Newton steps with a renewed expansion point change the orbital error x into ½H\*⁻¹T(x,x), while a Hessian H₀ frozen at the start gives (1 − H₀⁻¹H\*)x, both to leading order. Here x is the vector of occupied-virtual rotation angles from the minimum, for which the program prints and uses the tangent, equal to x up to third-order terms, and H\* and T are the second and third energy derivatives there. The program asserts that the gradient and Hessian formulas agree with finite differences of the energy at the nonstationary start, and that the final energy agrees with an independent RHF calculation in all six basis functions. It also asserts that the last Newton error vector and energy error follow their leading-order formulas, and that the measured order is 2 within 0.05. For the frozen run it asserts the linear error map and agreement of the measured rate with the eigenvalue prediction within 2 percent. The output shows the Newton error falling from 4.4·10⁻² to 2.0·10⁻¹¹ radian in three steps, and a frozen-Hessian rate of 0.0954, about one digit per step. A gradient norm below 10⁻¹⁰ hartree is reached after 3 Newton steps or 9 frozen steps.

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

## Numerical verification

```python
# Result under test: closed-shell Hartree-Fock orbital optimization for LiH.
# Newton steps with a renewed expansion point: x_new = (1/2) H*^-1 T(x,x),
# so correct digits double.  With the starting Hessian H0 kept frozen:
# x_new = (1 - H0^-1 H*) x, so convergence is linear.
# x: rotation vector from the minimum to the current orbitals (radian)
# H*, T: second and third energy derivatives at the minimum (hartree)
# C: orbital coefficients, P: projector on occupied orbitals, F: Fock matrix
# kappa: virtual-occupied rotation angles in C exp(K)
import numpy as np
from mpmath import mp, mpf
from scipy.linalg import eigh
from pyscf import gto, scf, ao2mo

mp.dps = 400
N_OCC = 2
to_mp = np.vectorize(lambda value: mpf(float(value)), otypes=[object])


def norm(array):
    return mp.sqrt(sum(value * value for value in np.ravel(array)))


def solve(matrix, vector):
    answer = mp.lu_solve(mp.matrix(matrix.tolist()),
                         mp.matrix(np.ravel(vector).tolist()))
    return np.array([answer[k] for k in range(len(answer))], dtype=object)


def fock(h, eri, C):
    P = C[:, :N_OCC].dot(C[:, :N_OCC].T)
    coulomb = np.tensordot(eri, P, axes=([2, 3], [0, 1]))
    exchange = np.tensordot(eri, P, axes=([1, 3], [0, 1]))
    return P, h + 2 * coulomb - exchange


def energy(h, eri, C, e_nuc):
    P, F = fock(h, eri, C)
    return np.sum(P * (h + F)) + e_nuc


def gradient(h, eri, C):
    F = fock(h, eri, C)[1]
    return 4 * C[:, N_OCC:].T.dot(F).dot(C[:, :N_OCC]).reshape(-1)


def hessian(h, eri, C):
    F = C.T.dot(fock(h, eri, C)[1]).dot(C)
    mo = eri
    for _ in range(4):
        mo = np.tensordot(mo, C, axes=([0], [0]))
    o, v = slice(0, N_OCC), slice(N_OCC, None)
    vovo = mo[v, o, v, o]
    result = 4 * (4 * vovo - mo[v, v, o, o].transpose(0, 2, 1, 3)
                  - vovo.transpose(0, 3, 2, 1))
    for i in range(N_OCC):
        result[:, i, :, i] += 4 * F[v, v]
    for a in range(C.shape[1] - N_OCC):
        result[a, :, a, :] -= 4 * F[o, o]
    size = N_OCC * (C.shape[1] - N_OCC)
    return result.reshape(size, size)


def rotate(C, kappa):
    n = C.shape[1]
    block = np.array(kappa, dtype=object).reshape(n - N_OCC, N_OCC)
    K = to_mp(np.zeros((n, n)))
    K[N_OCC:, :N_OCC] = block
    K[:N_OCC, N_OCC:] = -block.T
    term = to_mp(np.eye(n))
    total = term.copy()
    order = 0
    while norm(term) > mpf(10) ** (-mp.dps - 5):
        order += 1
        assert order < 2000
        term = term.dot(K) / order
        total = total + term
    return C.dot(total)


def error_vector(C_ref, S, C):
    overlap = C_ref.T.dot(S).dot(C[:, :N_OCC])
    inverse = mp.matrix(overlap[:N_OCC].tolist()) ** -1
    inverse = np.array([[inverse[i, j] for j in range(N_OCC)]
                        for i in range(N_OCC)], dtype=object)
    return overlap[N_OCC:].dot(inverse).reshape(-1)


def as_float(array):
    return np.array(array, dtype=float)


def show(value, digits=4):
    return mp.nstr(value, digits)


# Molecule and integrals
distance = 1.6
mol = gto.M(atom=[["Li", (0, 0, 0)], ["H", (0, 0, distance)]],
            basis="sto-3g", unit="Angstrom", verbose=0)
n_ao = mol.nao_nr()
S_full = mol.intor("int1e_ovlp")
h_full = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
S_full, h_full = (S_full + S_full.T) / 2, (h_full + h_full.T) / 2
eri_full = ao2mo.restore(1, mol.intor("int2e", aosym="s8"), n_ao)
sigma = [k for k, label in enumerate(mol.ao_labels())
         if "2px" not in label and "2py" not in label]
assert len(sigma) == 4
S_f, h_f = S_full[np.ix_(sigma, sigma)], h_full[np.ix_(sigma, sigma)]
eri_f = eri_full[np.ix_(sigma, sigma, sigma, sigma)]

# Common start: core guess, then Roothaan steps
C_f = eigh(h_f, S_f)[1]
core_gradient = np.linalg.norm(gradient(h_f, eri_f, C_f))
roothaan_steps = 0
while np.linalg.norm(gradient(h_f, eri_f, C_f)) > 0.1:
    C_f = eigh(fock(h_f, eri_f, C_f)[1], S_f)[1]
    roothaan_steps += 1
    assert roothaan_steps < 100

S, h, eri = to_mp(S_f), to_mp(h_f), to_mp(eri_f)
e_nuc = mpf(float(mol.energy_nuc()))
C_start = to_mp(C_f)
for k in range(C_start.shape[1]):
    column = C_start[:, k].copy()
    for m in range(k):
        column = column - C_start[:, m] * C_start[:, m].dot(S).dot(column)
    C_start[:, k] = column / mp.sqrt(column.dot(S).dot(column))

# Derivative formulas against differences of the energy, off the minimum
g_start, H_start = gradient(h, eri, C_start), hessian(h, eri, C_start)
rng = np.random.default_rng(3)
t = mpf(10) ** -60
e_start = energy(h, eri, C_start, e_nuc)
worst_g = worst_h = mpf(0)
for _ in range(12):
    d = to_mp(rng.normal(size=len(g_start)))
    e_plus = energy(h, eri, rotate(C_start, t * d), e_nuc)
    e_minus = energy(h, eri, rotate(C_start, -t * d), e_nuc)
    slope = (e_plus - e_minus) / (2 * t)
    curvature = (e_plus + e_minus - 2 * e_start) / t ** 2
    worst_g = max(worst_g, abs(slope - g_start.dot(d)))
    worst_h = max(worst_h, abs(curvature - d.dot(H_start).dot(d)))
assert worst_g < mpf(10) ** -50 and worst_h < mpf(10) ** -50
start_eigs = np.linalg.eigvalsh(as_float(H_start))
assert start_eigs[0] > 0


def newton_step(C):
    return rotate(C, -solve(hessian(h, eri, C), gradient(h, eri, C)))


# Exact Newton run; the last point serves as the reference minimum
points = [C_start]
while norm(gradient(h, eri, points[-1])) > mpf(10) ** -100:
    points.append(newton_step(points[-1]))
    assert len(points) < 25
points.append(newton_step(points[-1]))
C_min = points[-1]
e_min = energy(h, eri, C_min, e_nuc)
H_min = hessian(h, eri, C_min)
min_eigs = np.linalg.eigvalsh(as_float(H_min))
assert min_eigs[0] > 0
newton_g = [norm(gradient(h, eri, C)) for C in points]
newton_x = [error_vector(C_min, S, C) for C in points[:-1]]
newton_e = [norm(x) for x in newton_x]

# Independent RHF calculation in all six functions
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
e_pyscf = mf.kernel()
assert mf.converged and abs(float(e_min) - e_pyscf) < 1e-8
full_eigs = np.linalg.eigvalsh(hessian(h_full, eri_full, mf.mo_coeff))
assert full_eigs[0] > 0

print(f"Li-H distance: {distance:.2f} angstrom")
print(f"basis functions: {n_ao}, of sigma type: {len(sigma)}")
print(f"gradient norm of core guess: {core_gradient:.5f} hartree")
print(f"Roothaan steps before the start: {roothaan_steps}")
print(f"energy at start: {float(e_start):.10f} hartree")
print(f"RHF energy, Newton: {float(e_min):.10f} hartree")
print(f"RHF energy, independent: {e_pyscf:.10f} hartree")
print("Hessian eigenvalues at start (hartree):", np.round(start_eigs, 4))
print("Hessian eigenvalues at minimum (hartree):", np.round(min_eigs, 4))
print(f"lowest eigenvalue, all 8 rotations: {full_eigs[0]:.4f} hartree")
print("largest gradient test deviation:", show(worst_g, 2), "hartree")
print("largest Hessian test deviation:", show(worst_h, 2), "hartree")

print("Newton: step | gradient norm (hartree) | error |x| (radian) |"
      " energy error (hartree) | |x_new|/|x|^2 | predicted (1/radian)")
t = mpf(10) ** -40
for n in range(len(newton_e) - 1):
    direction = newton_x[n] / newton_e[n]
    third = (gradient(h, eri, rotate(C_min, t * direction))
             + gradient(h, eri, rotate(C_min, -t * direction))) / t ** 2
    predicted = solve(H_min, third) / 2
    observed = newton_x[n + 1] / newton_e[n] ** 2
    mismatch = norm(observed - predicted) / norm(predicted)
    e_error = energy(h, eri, points[n], e_nuc) - e_min
    quadratic = newton_x[n].dot(H_min).dot(newton_x[n]) / 2
    energy_mismatch = abs(e_error / quadratic - 1)
    print(n, "|", show(newton_g[n]), "|", show(newton_e[n]), "|",
          show(e_error), "|", show(norm(observed)), "|",
          show(norm(predicted)))
assert mismatch < 1e-6 and energy_mismatch < 1e-6
order = (mp.log(newton_e[-1] / newton_e[-2])
         / mp.log(newton_e[-2] / newton_e[-3]))
assert abs(order - 2) < 0.05
print("measured Newton order:", show(order, 5))
print("relative mismatch of last predicted error vector:", show(mismatch, 2))

# Frozen Hessian: gradient and expansion point are still renewed
N_FROZEN = 80
frozen = [C_start]
for _ in range(N_FROZEN):
    C = frozen[-1]
    frozen.append(rotate(C, -solve(H_start, gradient(h, eri, C))))
C_ref = frozen[-1]
for _ in range(3):
    C_ref = newton_step(C_ref)
assert abs(energy(h, eri, C_ref, e_nuc) - e_min) < mpf(10) ** -50
H_ref = hessian(h, eri, C_ref)
frozen_g = [norm(gradient(h, eri, C)) for C in frozen]
frozen_x = [error_vector(C_ref, S, C) for C in frozen]
frozen_e = [norm(x) for x in frozen_x]
factors = 1 - eigh(as_float(H_ref), as_float(H_start), eigvals_only=True)
rate = np.max(np.abs(factors))
assert rate < 1
last = frozen_x[-2]
mapped = last - solve(H_start, H_ref.dot(last))
map_mismatch = norm(frozen_x[-1] - mapped) / norm(mapped)
assert map_mismatch < 1e-6
measured = float(frozen_e[-1] / frozen_e[-2])
# 2 percent allows for a remnant of the second slowest mode
assert abs(measured / rate - 1) < 0.02

print("Frozen: step | gradient norm (hartree) | error |x| (radian) |"
      " |x_new|/|x|")
for n in (0, 1, 2, 3, 4, 5, 6, 8, 10, 15, 20, 40, N_FROZEN - 1):
    print(n, "|", show(frozen_g[n]), "|", show(frozen_e[n]), "|",
          show(frozen_e[n + 1] / frozen_e[n], 5))
print("predicted mode factors 1-mu:", np.round(factors, 6))
print(f"predicted linear rate: {rate:.6f}")
print(f"measured linear rate: {measured:.6f}")
print(f"digits gained per frozen step: {-np.log10(measured):.4f}")
print("relative mismatch of frozen error map:", show(map_mismatch, 2))
goal = mpf(10) ** -10
assert min(frozen_g) < goal
newton_count = next(n for n, g in enumerate(newton_g) if g < goal)
frozen_count = next(n for n, g in enumerate(frozen_g) if g < goal)
assert newton_count <= frozen_count
print("Newton steps to gradient norm below 1e-10 hartree:", newton_count)
print("frozen steps to gradient norm below 1e-10 hartree:", frozen_count)
print("every check passed")
```

It prints:

```
Li-H distance: 1.60 angstrom
basis functions: 6, of sigma type: 4
gradient norm of core guess: 0.54305 hartree
Roothaan steps before the start: 1
energy at start: -7.8609457576 hartree
RHF energy, Newton: -7.8618647698 hartree
RHF energy, independent: -7.8618647698 hartree
Hessian eigenvalues at start (hartree): [ 0.6446  3.0327  8.3676 10.2665]
Hessian eigenvalues at minimum (hartree): [ 0.6968  3.0227  8.3804 10.247 ]
lowest eigenvalue, all 8 rotations: 0.6968 hartree
largest gradient test deviation: 1.2e-119 hartree
largest Hessian test deviation: 7.5e-119 hartree
Newton: step | gradient norm (hartree) | error |x| (radian) | energy error (hartree) | |x_new|/|x|^2 | predicted (1/radian)
0 | 0.06895 | 0.04401 | 0.000919 | 1.073 | 1.053
1 | 0.001893 | 0.002079 | 1.692e-6 | 1.044 | 1.045
2 | 3.831e-6 | 4.511e-6 | 7.691e-12 | 1.006 | 1.006
3 | 1.784e-11 | 2.047e-11 | 1.604e-22 | 1.022 | 1.022
4 | 3.696e-22 | 4.281e-22 | 6.984e-44 | 1.016 | 1.016
5 | 1.613e-43 | 1.862e-43 | 1.324e-86 | 1.018 | 1.018
6 | 3.055e-86 | 3.531e-86 | 4.756e-172 | 1.017 | 1.017
measured Newton order: 2.0
relative mismatch of last predicted error vector: 1.7e-80
Frozen: step | gradient norm (hartree) | error |x| (radian) | |x_new|/|x|
0 | 0.06895 | 0.04401 | 0.047239
1 | 0.001893 | 0.002079 | 0.098126
2 | 0.0001825 | 0.000204 | 0.09512
3 | 1.742e-5 | 1.94e-5 | 0.095476
4 | 1.662e-6 | 1.853e-6 | 0.09543
5 | 1.586e-7 | 1.768e-7 | 0.095437
6 | 1.514e-8 | 1.687e-8 | 0.095436
8 | 1.379e-10 | 1.537e-10 | 0.095436
10 | 1.256e-12 | 1.4e-12 | 0.095436
15 | 9.943e-18 | 1.108e-17 | 0.095436
20 | 7.872e-23 | 8.773e-23 | 0.095436
40 | 3.093e-43 | 3.446e-43 | 0.095436
79 | 5.001e-83 | 5.574e-83 | 0.095436
predicted mode factors 1-mu: [ 0.016456  0.001948 -0.001438 -0.095436]
predicted linear rate: 0.095436
measured linear rate: 0.095436
digits gained per frozen step: 1.0203
relative mismatch of frozen error map: 6.6e-82
Newton steps to gradient norm below 1e-10 hartree: 3
frozen steps to gradient norm below 1e-10 hartree: 9
every check passed
```
